# Photon avalanche: threshold and critical slowing down

## Problem 1. The rate equations

**Lecturer:** Take identical ions in a host, each with a ground level 1, a reservoir level 2 and an emitting level 3. The fractions of the ions in these levels are $n_1,n_2,n_3$, with $n_1+n_2+n_3=1$, and $N=n_2+n_3$ is the excited fraction. A steady pump, equal at all ions, drives $1\to2$ at the rate $R_1$ per ion (ground-state absorption) and $2\to3$ at the rate $R>0$ (excited-state absorption). Each absorption ends in a higher state that relaxes at once to the level named, so the pump stimulates no emission. Levels 2 and 3 decay at the rates $W_2>0$ and $W_3>0$. A fraction $b$ of the decays of level 3 ends in level 2, the rest in level 1.

In cross-relaxation an ion in level 3 hands energy to an ion in level 1, and both end in level 2; host vibrations take up any mismatch. We treat different ions as uncorrelated, so the number of these events per ion and unit time is $s\,n_1n_3$, with a constant $s>0$. The model has no other process. Write the rate equations and find which processes change $N$.

### Solution

**Lecturer:** Adding the gains and losses of each level gives

$$
\begin{aligned}
\dot n_1&=-R_1n_1+W_2n_2+(1-b)W_3n_3-s\,n_1n_3,\\
\dot n_2&=R_1n_1-(W_2+R)n_2+bW_3n_3+2s\,n_1n_3,\\
\dot n_3&=Rn_2-W_3n_3-s\,n_1n_3 .
\end{aligned}\tag{1}
$$

**Student:** Why should level 2 gain twice what level 3 loses by cross-relaxation?

**Lecturer:** The donor arrives from above and the acceptor from below. With that factor 2 the three right sides add to zero, so the number of ions is conserved. The sum of the last two equations is

$$
\dot N=R_1n_1-W_2n_2+\left[s\,n_1-(1-b)W_3\right]n_3 .\tag{2}
$$

**Student:** But $R$ has dropped out. How can it drive an avalanche if it excites no new ion?

**Lecturer:** It moves ions from level 2, whose term in (2) is a loss, to level 3, whose term is a gain when the bracket is positive. The pump supplies the energy, and cross-relaxation turns that energy into a second excited ion.

## Problem 2. Counting descendants

**Lecturer:** Set $R_1=0$ and let so few ions be excited that $n_1$ may be replaced by 1. Start with one ion in level 2. Find the mean number $K$ of level-2 ions that it leaves after one pass through the cycle, and the pump rate at which $K=1$. Use the abbreviations

$$
A=W_3+s,\qquad B=bW_3+2s,\qquad g=B-A=s-(1-b)W_3 .
$$

### Solution

**Lecturer:** Competing processes with constant rates occur with probabilities proportional to those rates. The ion therefore reaches level 3 with probability $R/(W_2+R)$. From there it leaves two level-2 ions with probability $s/A$, one with probability $bW_3/A$, and none with probability $(1-b)W_3/A$. The mean yield of a level-3 ion is $B/A$, so

$$
K=\frac{R}{W_2+R}\,\frac{B}{A},\qquad K-1=-\frac{D}{(W_2+R)A},\qquad D=W_2A-gR .\tag{3}
$$

For $g>0$ the condition $K=1$, or $D=0$, gives the threshold

$$
\boxed{R_{\rm th}=\frac{W_2A}{g}=\frac{W_2\,(W_3+s)}{s-(1-b)W_3}}\tag{4}
$$

**Student:** That expression is negative for small $s$. Couldn't a stronger pump make up for weak cross-relaxation?

**Lecturer:** No. As $R$ grows, $K$ rises towards $B/A=1+g/A$ and stays below it. If $g\le0$, then $K<1$ at every pump rate and there is no threshold. An avalanche needs $s>(1-b)W_3$: the process that adds an excited ion must outrun the direct decay $3\to1$, which removes one.

**Student:** Then does very fast cross-relaxation bring the threshold down to zero?

**Lecturer:** It brings it down to $W_2$. Since $A-g=(2-b)W_3$, we have

$$
R_{\rm th}-W_2=\frac{(2-b)W_2W_3}{g}>0,
$$

and this difference vanishes as $s\to\infty$. In that limit each promoted ion yields two, so half of the level-2 ions must be promoted to break even.

## Problem 3. Stability of the empty state

**Lecturer:** For $R_1=0$ the empty state, $n_2=n_3=0$, is a steady solution of (1) at every $R$. Show that it loses stability at $R_{\rm th}$.

### Solution

**Student:** The count in Problem 2 ignores timing. Why couldn't the delay between absorption and transfer produce a growing oscillation at some other pump rate?

**Lecturer:** The eigenvalues decide that. Put $n_1=1-N$ in (1) and keep the terms linear in $n_2$ and $n_3$:

$$
\frac{d}{dt}\begin{pmatrix}n_2\\ n_3\end{pmatrix}=M\begin{pmatrix}n_2\\ n_3\end{pmatrix},\qquad M=\begin{pmatrix}-(W_2+R)&B\\ R&-A\end{pmatrix}.\tag{5}
$$

The trace of $M$ is $-\Sigma$, with $\Sigma=W_2+R+A$. Its determinant is $(W_2+R)A-RB$, which is the $D$ of (3). The eigenvalues solve $\lambda^2+\Sigma\lambda+D=0$, so

$$
\lambda_\pm=\tfrac12\left(-\Sigma\pm\sqrt{\Sigma^2-4D}\right).
$$

The discriminant can be rewritten as

$$
\Sigma^2-4D=(W_2+R-A)^2+4RB>0 .
$$

Both eigenvalues are therefore real, and the linear system does not oscillate. The root $\lambda_-$ is negative, and $\lambda_+\lambda_-=D$, so $\lambda_+$ has the sign of $-D$.

From here on take $g>0$, so that $D=g(R_{\rm th}-R)$. By Lyapunov's linearisation theorem, a steady state of a smooth system is asymptotically stable if all eigenvalues have negative real parts, and unstable if one has a positive real part. The empty state is thus stable for $R<R_{\rm th}$ and unstable for $R>R_{\rm th}$.

**Student:** Populations cannot be negative. Does the growing mode respect that?

**Lecturer:** It does. The second row of $M$ gives the eigenvector $(A+\lambda_+,\,R)$, and both components are positive when $\lambda_+>0$.

## Problem 4. Critical slowing down

**Lecturer:** Find how the time constant $\tau=1/|\lambda_+|$ behaves as $R$ approaches $R_{\rm th}$.

### Solution

**Lecturer:** Writing $\lambda_+=D/\lambda_-$ displays the factor that vanishes:

$$
\lambda_+=\frac{2g\,(R-R_{\rm th})}{\Sigma+\sqrt{\Sigma^2-4D}} .
$$

At threshold the denominator equals $2\Sigma_0$, where $\Sigma_0=W_2+R_{\rm th}+A$. Hence

$$
\lambda_+=\kappa\,(R-R_{\rm th})+O\!\left((R-R_{\rm th})^2\right),\qquad \kappa=\frac{g}{\Sigma_0},\tag{6}
$$

while $\lambda_-$ tends to $-\Sigma_0$. To leading order,

$$
\boxed{\tau\simeq\frac{W_2+W_3+s+R_{\rm th}}{s-(1-b)W_3}\;\frac{1}{|R-R_{\rm th}|}}\tag{7}
$$

Below threshold this is the decay time of a small excitation, and above threshold it is the time in which a small excitation grows by the factor $e$. Its divergence is called critical slowing down.

**Student:** An ion stays in level 2 for less than $1/W_2$ on average. How can the sample respond more slowly than any of its ions?

**Lecturer:** Each ion that leaves is replaced by its descendants. One pass through the cycle takes the mean time

$$
T=\frac{1}{W_2+R}+\frac1A=\frac{\Sigma}{(W_2+R)A}
$$

and changes the population by the fraction $K-1$. By (3) the ratio is $(K-1)/T=-D/\Sigma$, which agrees with (6) to first order. The duration of a pass stays finite. What diverges is the number of passes, $1/|K-1|$, needed to change the population by the factor $e$.

## Problem 5. The steady state

**Student:** Exponential growth would take $N$ past 1. Something in (1) must stop it.

**Lecturer:** The ground level empties, and the transfer rate $s\,n_1$ falls with it. Restore that effect and find the steady states, first for $R_1=0$ and then for $R_1>0$.

### Solution

**Lecturer:** The condition $\dot n_3=0$ reads $Rn_2=(A-sN)n_3$. Together with $n_2+n_3=N$ it gives

$$
n_2=\frac{(A-sN)N}{A+R-sN},\qquad n_3=\frac{RN}{A+R-sN}.
$$

The denominator is positive for $0\le N\le1$. Insert these in (2), set $\dot N=0$ and multiply by the denominator:

$$
R_1(1-N)(A+R-sN)=N\left[D+s(R-W_2)N\right].\tag{8}
$$

For $R_1=0$ the roots are $N=0$ and, if $R\ne W_2$,

$$
N_*=\frac{g\,(R-R_{\rm th})}{s\,(R-W_2)},\qquad 1-N_*=\frac{W_3\left[W_2+(1-b)R\right]}{s\,(R-W_2)} .
$$

The second root exceeds 1 for $R<W_2$ and is negative for $W_2<R<R_{\rm th}$. For $R>R_{\rm th}$ it lies between 0 and 1. An excited steady state thus branches off the empty one at the pump rate where the empty one turns unstable.

**Student:** With $R_1=0$ an empty sample stays empty, even above threshold. You need ground-state absorption as a seed. Does the threshold survive it?

**Lecturer:** It is rounded. For $R_1>0$, the left side of (8) minus the right side is $R_1(A+R)>0$ at $N=0$ and $-W_3[W_2+(1-b)R]<0$ at $N=1$. A polynomial of degree at most two with this change of sign has a single, simple root in between. That root varies smoothly with $R$, so the sharp threshold belongs to the limit $R_1\to0$.

## Problem 6. One equation for the slow motion

**Lecturer:** Hold $W_2$, $W_3$, $s$ and $b$ fixed. Let $R-R_{\rm th}$ and $N$ be of the order of a small parameter $\varepsilon$, and let $R_1$ be of order $\varepsilon^2$. Reduce (1) to one equation for $N$, correct to order $\varepsilon^2$.

### Solution

**Student:** Can I just set $\dot n_3=0$ and keep the equation for $n_2$?

**Lecturer:** That would replace $\Sigma_0$ by $A$ in (6), because it omits the time spent in level 3. Use instead the combinations

$$
z=n_2+\frac BA\,n_3,\qquad w=Rn_2-An_3 .
$$

In $z$ each level-3 ion is weighted by its mean yield from Problem 2. Substitution in (1), with no term dropped, gives

$$
\begin{aligned}
\dot z&=R_1n_1+\frac gA(R-R_{\rm th})\,n_2-\frac{(2-b)sW_3}{A}\,Nn_3,\\
\dot w&=-\Sigma w+RR_1n_1-Dn_3-(2R+A)\,sNn_3 .
\end{aligned}\tag{9}
$$

Every term of $\dot z$ is of order $\varepsilon^2$, so $z$ is slow. In $\dot w$ the terms after $-\Sigma w$ are also of order $\varepsilon^2$. Hence $w$ relaxes at the rate $\Sigma$ to a value of order $\varepsilon^2$, and for an initially empty sample it is of that order from the start. To first order, then, $w=0$, and

$$
n_2=\frac{AN}{A+R_{\rm th}},\qquad n_3=\frac{R_{\rm th}N}{A+R_{\rm th}},\qquad z=\frac{\Sigma_0N}{A+R_{\rm th}} .
$$

The last relation uses $R_{\rm th}B/A=R_{\rm th}+W_2$. Insert all three in the equation for $\dot z$, put $n_1=1$ in the seed term, and use $(2-b)W_3R_{\rm th}/A=R_{\rm th}-W_2$:

$$
\dot N=j+\lambda N-\beta N^2,\tag{10}
$$

$$
j=\frac{A+R_{\rm th}}{\Sigma_0}\,R_1,\qquad \lambda=\kappa\,(R-R_{\rm th}),\qquad \beta=\frac{s\,(R_{\rm th}-W_2)}{\Sigma_0}>0 .
$$

**Student:** Then there are two checks. The coefficient $\lambda$ is the leading term of (6), and setting $\dot N=0$ reproduces the terms of order $\varepsilon^2$ in (8). But the light comes from level 3. Why follow $N$?

**Lecturer:** We take the emitted power as proportional to $n_3$. At this order $n_3$ is a fixed multiple of $N$, so both have the same rise time.

## Problem 7. The rise time

**Lecturer:** Switch the pump on at $t=0$, with the sample empty and $R_1>0$. From (10), find the time $t_{1/2}$ at which the emission reaches half of its final value.

### Solution

**Lecturer:** Factor the right side of (10) as $\beta(N_+-N)(N-N_-)$, where

$$
N_\pm=\frac{\lambda\pm\Gamma}{2\beta},\qquad \Gamma=\sqrt{\lambda^2+\Gamma_0^2},\qquad \Gamma_0=2\sqrt{\beta j}.
$$

Since $N_-<0<N_+$, the population climbs monotonically from 0 to $N_+$. Separating the variables and integrating by partial fractions gives

$$
t=\frac1\Gamma\ln\frac{N_+\,(N-N_-)}{(-N_-)\,(N_+-N)} .
$$

At late times $N_+-N$ is therefore proportional to $e^{-\Gamma t}$. Setting $N=N_+/2$ gives

$$
\boxed{t_{1/2}=\frac1\Gamma\,\ln\frac{3\Gamma-\lambda}{\Gamma-\lambda}}\tag{11}
$$

**Student:** That is finite at $\lambda=0$, where (7) diverges. Which one should I believe?

**Lecturer:** Each holds under its own premises, and (7) was derived without a seed. For $|\lambda|\gg\Gamma_0$ we have $\Gamma\simeq|\lambda|$, and for positive $\lambda$ also $\Gamma-\lambda\simeq\Gamma_0^2/(2\lambda)$. Equation (11) then has three regimes:

$$
t_{1/2}\simeq\begin{cases}\dfrac{\ln2}{|\lambda|},&\lambda\ll-\Gamma_0,\\ \dfrac{\ln3}{\Gamma_0},&\lambda=0,\\ \dfrac1\lambda\ln\dfrac{4\lambda^2}{\Gamma_0^2},&\lambda\gg\Gamma_0 .\end{cases}
$$

As $R_1\to0$, the time constant $1/\Gamma$ of the final approach becomes (7) on both sides of the threshold. The half-rise time follows the same $1/|R-R_{\rm th}|$ law below threshold. Above threshold it carries a logarithm as well, because the population must grow from the scale $j/\lambda$ set by the seed to the scale $\lambda/\beta$ set by saturation. Within the window $|R-R_{\rm th}|\lesssim\Gamma_0/\kappa$ the seed cuts off the divergence, at a time proportional to $R_1^{-1/2}$.

**Student:** Can I at least locate the threshold by looking for the slowest rise?

**Lecturer:** That locates it with an offset. With $r=\lambda/\Gamma_0$, (11) becomes

$$
\Gamma_0t_{1/2}=\frac{1}{\sqrt{1+r^2}}\ln\frac{3\sqrt{1+r^2}-r}{\sqrt{1+r^2}-r}.
$$

Numerical maximisation at fixed $j$ puts the peak at $r=$ 1.04, with the height 1.46. The slowest rise lies above threshold, by an amount proportional to $\sqrt{R_1}$.

## Problem 8. A model of an erbium-doped fibre

**Lecturer:** Model Er³⁺ in a ZBLAN (fluorozirconate glass) fibre, pumped at the wavelength $\Lambda=$ 579 nm. We assume that the ions obey (1) and that the pump intensity is uniform over the core and along the section considered. All the following values are assumed, so the results are those of the model and are not data on the glass.

| Assumed parameter | Value |
|---|---|
| Reservoir decay rate $W_2$ | 100 s⁻¹ |
| Upper-level decay rate $W_3$ | 2000 s⁻¹ |
| Branching fraction $b$ for $3\to2$ | 0.2 |
| Cross-relaxation rate $s$ | 5000 s⁻¹ |
| Excited-state absorption cross-section $\sigma$ | 2 × 10⁻²¹ cm² |
| Ratio $\rho=R_1/R$ of the two cross-sections | 10⁻⁵ |
| Core radius $a$ | 2 µm |

Find the threshold power, the slowing down near it and the longest rise time.

### Solution

**Lecturer:** The direct decay $3\to1$ has the rate $(1-b)W_3=$ 1600 s⁻¹. This is less than $s$, so a threshold exists. With $g=$ 3400 s⁻¹ and $A=$ 7000 s⁻¹, (4) gives $R_{\rm th}=$ 206 s⁻¹.

The absorption rate is the cross-section times the photon flux, $R=\sigma I\Lambda/(hc)$, where $I$ is the intensity, $h$ Planck's constant and $c$ the speed of light. The pump power in the core is $P=\pi a^2I$. At threshold,

$$
I_{\rm th}=\frac{hc}{\Lambda\sigma}R_{\rm th},\qquad P_{\rm th}=\pi a^2I_{\rm th},
$$

which come to 35.3 kW/cm² and 4.44 mW.

Next, $\Sigma_0=$ 7310 s⁻¹ and $\kappa=$ 0.465. Since $P/P_{\rm th}=R/R_{\rm th}$, (7) becomes

$$
\tau\simeq\frac{\tau_0}{|P/P_{\rm th}-1|},\qquad \tau_0=\frac{1}{\kappa R_{\rm th}},
$$

with $\tau_0=$ 10.4 ms.

In (10) we use $R_1=\rho R_{\rm th}$, because the change of $R_1$ with the pump is of order $\varepsilon^3$. Then $j=$ 0.00203 s⁻¹, $\beta=$ 72.5 s⁻¹ and $\Gamma_0=$ 0.767 s⁻¹. The rounded window has the relative half-width $\Gamma_0\tau_0=$ 0.80 %. At threshold the half-rise time is 1.43 s. Its maximum is 1.90 s, or 190 reservoir lifetimes, at a power 0.83 % above $P_{\rm th}$.

**Student:** Those times rest on an expansion in $\varepsilon$. How do I know that it describes these parameters?

**Lecturer:** Compare it with the full equations. Take the root $N_{\rm full}$ of (8) with $R_1=\rho R$, and linearise (1) about that state. The matrix that replaces $M$ is

$$
J=\begin{pmatrix}-R_1-W_2-R-2sn_3&-R_1+bW_3+2s(n_1-n_3)\\ R+sn_3&-W_3-s(n_1-n_3)\end{pmatrix}.
$$

Call its eigenvalue nearer to zero $-\Gamma_{\rm full}$. The reduced equation predicts $N_+$ for $N_{\rm full}$ and $\Gamma$ for $\Gamma_{\rm full}$.

| $P/P_{\rm th}$ | $N_{\rm full}$ | $N_+$ | $1/\Gamma_{\rm full}$ (s) | $1/\Gamma$ (s) | $\tau$ from (7) (s) | $t_{1/2}$ from (11) (s) |
|---|---|---|---|---|---|---|
| 0.95 | 4.00 × 10⁻⁴ | 4.21 × 10⁻⁴ | 0.206 | 0.206 | 0.209 | 0.144 |
| 0.99 | 0.00184 | 0.00186 | 0.816 | 0.815 | 1.04 | 0.613 |
| 1 | 0.00527 | 0.00529 | 1.30 | 1.30 | $\infty$ | 1.43 |
| 1.01 | 0.0148 | 0.0151 | 0.804 | 0.815 | 1.04 | 1.89 |
| 1.05 | 0.0607 | 0.0665 | 0.198 | 0.206 | 0.209 | 1.05 |

At threshold both the populations and the rates agree to within 1 %. In the last row $N_+$ exceeds $N_{\rm full}$ by 9.7 %. From the first row to the last, $N_{\rm full}$ grows by a factor of 152.

**Student:** The seed and the transfer rate were both assumed. What changes if I choose them differently?

**Lecturer:** The seed does not enter (4). Dividing $\rho$ by 4 leaves $P_{\rm th}$ unchanged, halves the rounded window and doubles the longest rise time given by (11). The transfer rate does enter (4): halving $s$ raises the threshold power to 10.8 mW. As $s$ falls towards 1600 s⁻¹ the threshold power diverges, and at or below that value the empty state of the unseeded model fibre is stable at every pump power.